\section*{Potential variance from random interface charges beneath a metal gate}

\section{Two widths that disagree}

A sheet of randomly placed elementary charges, $10^{12}\,\mathrm{cm^{-2}}$, lies 20 nm beneath a metal gate in a dielectric of relative permittivity 9. The signs are random. On a plane 0.01 nm beyond the sheet, the potential has a standard deviation of 105 mV, yet 68\% of the plane lies within 59 mV of zero. On the plane of the charges itself, the 68\% half-width is still 59 mV, but the standard deviation is infinite. Why does one measure of width diverge while the other stays put?

The gate fills $z<0$, and $z$ is measured from its surface into the dielectric, which fills $z>0$ with uniform permittivity $\varepsilon$. The charges are points in the plane $z=d$, with mean areal density $N$ and independent positions. Each has magnitude $q$, here the elementary charge. Equations are in SI units, and
\begin{equation}
K=\frac{q}{4\pi\varepsilon}
\end{equation}
is used throughout. In the example $K=0.160$ V nm and $N=0.01\,\mathrm{nm^{-2}}$.

\section{Simple case: a sheet without a gate}

Divide the plane of charges into cells of area $\delta A$, so small that double occupancy can be neglected. Cell $i$ holds $n_i=0$ or 1 charge, with $\langle n_i\rangle=N\delta A$. Let $\varphi_i$ be the potential that a positive charge in cell $i$ produces at the observation point, and $\eta_i=\pm1$ the sign. Then $V=\sum_i n_i\eta_i\varphi_i$.

If all signs are positive, independence of the cells gives
\begin{align}
\langle V\rangle&=\sum_i N\delta A\,\varphi_i\to N\!\int\!\varphi\,d^2r,\\
\sigma^2&=\sum_i\left[N\delta A-(N\delta A)^2\right]\varphi_i^2\to N\!\int\!\varphi^2\,d^2r ,
\label{eq:campbell}
\end{align}
because $n_i^2=n_i$ and the squared term vanishes with $\delta A$. If the signs are random and independent, $\langle V\rangle=0$ and $\langle(n_i\eta_i)^2\rangle=N\delta A$, so the variance is the same.

Without a gate, a charge at lateral distance $r$ and vertical distance $s$ gives $\varphi=K/\sqrt{r^2+s^2}$. For charges within a disc of radius $R$,
\begin{equation}
\sigma^2=2\pi NK^2\int_0^R\frac{r\,dr}{r^2+s^2}
=\pi NK^2\ln\frac{R^2+s^2}{s^2}\simeq2\pi NK^2\ln\frac Rs
\end{equation}
for $s\ll R$. This grows without bound in two limits: $R\to\infty$, where many distant charges add up, and $s\to0$, where rare close charges dominate. The gate can cure the first. Whether it affects the second must be worked out.

\section{Adding the gate}

The gate is an ideal conductor at zero potential, apart from a uniform bias that adds no variance. An image $-q$ at $z=-d$ makes the potential vanish at $z=0$. With $a=|z-d|$ and $b=z+d$,
\begin{equation}
\varphi(r)=K\left(\frac1A-\frac1B\right),\qquad A=\sqrt{r^2+a^2},\quad B=\sqrt{r^2+b^2}.
\label{eq:phi}
\end{equation}

The mean is a first test. For positive charges,
\begin{equation}
\langle V\rangle=2\pi NK\Big[A-B\Big]_{r=0}^{\infty}=2\pi NK(b-a)=\frac{Nq}{\varepsilon}\min(z,d),
\end{equation}
since $A-B\to0$ at large $r$ and $b-a=2\min(z,d)$. This is the potential of a uniform charge sheet facing a grounded plate, as it must be. In the example it is 402 mV beyond the sheet.

For the variance, put $u=r^2$, so $r\,dr=du/2$:
\begin{equation}
\sigma^2=2\pi NK^2L,\qquad
L=\frac12\int_0^\infty\!du\left(\frac1{A^2}+\frac1{B^2}-\frac2{AB}\right).
\end{equation}
The first two terms integrate to $2\ln A$ and $2\ln B$, because $A^2=u+a^2$ and $B^2=u+b^2$. For the third, $dA/du=1/(2A)$ and $dB/du=1/(2B)$, hence
\begin{equation}
\frac{d}{du}\ln(A+B)=\frac{1}{A+B}\,\frac12\left(\frac1A+\frac1B\right)=\frac1{2AB}.
\end{equation}
The third term therefore integrates to $-4\ln(A+B)$, and
\begin{equation}
L=\left[\ln\frac{AB}{(A+B)^2}\right]_{u=0}^{\infty}
=\ln\frac14-\ln\frac{ab}{(a+b)^2}.
\end{equation}
At the upper limit $A/B\to1$, which gives the $1/4$. Since $2\pi K^2=q^2/(8\pi\varepsilon^2)$,
\begin{equation}
\boxed{\;\sigma^2=\frac{Nq^2}{8\pi\varepsilon^2}\,\ln\frac{(a+b)^2}{4ab}\;}
\label{eq:main}
\end{equation}
on either side of the sheet.

\subsection*{Limits}

Beyond the sheet, $a=s$, $b=2d+s$ and $a+b=2(d+s)$, so
\begin{equation}
L=\ln\frac{(d+s)^2}{s(2d+s)}
=\ln\frac d{2s}+2\ln\!\left(1+\frac sd\right)-\ln\!\left(1+\frac s{2d}\right).
\end{equation}
For $s\ll d$ the last two terms add $3s/(2d)$ to first order, and
\begin{equation}
\sigma^2\simeq\frac{Nq^2}{8\pi\varepsilon^2}\ln\frac d{2s}.
\label{eq:log}
\end{equation}
The variance diverges logarithmically; $\sigma$ grows only as the square root of the logarithm. The gate has replaced the disc radius $R$ by $d/2$ and left the divergence at small $s$ intact.

On the gate side, $a=d-z$ and $a+b=2d$, so $L=-\ln(1-z^2/d^2)$. It vanishes as $z^2/d^2$ at the gate, and with $s=d-z\to0$ it again tends to $\ln(d/2s)$.

Far beyond the sheet, $L=-\ln(1-d^2/z^2)\to d^2/z^2$. This can be checked directly. A charge and its image then act as a dipole, $\varphi\simeq 2Kzd/(r^2+z^2)^{3/2}$, and
\begin{equation}
\int_0^\infty\frac{4z^2d^2\,r\,dr}{(r^2+z^2)^3}=4z^2d^2\,\frac1{4z^4}=\frac{d^2}{z^2}.
\end{equation}

\subsection*{Numbers}

The scale of $\sigma$ is $\sqrt{2\pi N}\,K=0.2507\,\mathrm{nm^{-1}}\times0.1600\,\mathrm{V\,nm}=40.1$ mV. At $s=2$ nm, $L=\ln[22^2/(2\times42)]=1.751$ and $\sigma=40.1\sqrt{1.751}=53.1$ mV. With $d$, $N$ and $\varepsilon$ fixed:
\begin{center}
\begin{tabular}{rrrrr}
$s$ (nm) & $L$ & $\ln(d/2s)$ & $\sigma$ (mV) & excess kurtosis\\
20 & 0.288 & $-0.693$ & 21.5 & 0.02\\
5 & 1.022 & 0.693 & 40.5 & 0.14\\
2 & 1.751 & 1.609 & 53.1 & 0.46\\
1 & 2.376 & 2.303 & 61.8 & 1.17\\
0.5 & 3.033 & 2.996 & 69.8 & 3.1\\
0.1 & 4.613 & 4.605 & 86.1 & 37
\end{tabular}
\end{center}
The asymptotic logarithm is useless at $s=d$, where it is negative, and 8\% below $L$ at 2 nm. The last rows illustrate the mathematics: a continuum dielectric has no clear meaning at 0.1 nm.

A simulation tests \eqref{eq:main} at $s=5$ nm. In 20\,000 random arrangements within a disc of radius 150 nm, $\sigma$ came out as 40.6 mV for equal signs and 40.3 mV for random signs, against 40.5 mV from the formula. The statistical error is about half a per cent.

\section{Which wavelengths carry the variance}

Take a lateral Fourier component of wavenumber $k$. Poisson's equation for one charge becomes
\begin{equation}
\varphi_k''-k^2\varphi_k=-\frac q\varepsilon\,\delta(z-d),\qquad \varphi_k(0)=0,\quad\varphi_k(\infty)=0.
\end{equation}
The function $e^{-k|z-d|}/(2k)$ has the required slope jump of $-1$ at $z=d$; subtracting $e^{-k(z+d)}/(2k)$ meets the condition at the gate. Thus
\begin{equation}
\varphi_k=\frac q{2\varepsilon k}\left(e^{-ka}-e^{-kb}\right).
\end{equation}
By Parseval's theorem $\int\varphi^2d^2r=\int_0^\infty\varphi_k^2\,k\,dk/(2\pi)$, so
\begin{equation}
L=\int_0^\infty\frac{dk}k\left(e^{-ka}-e^{-kb}\right)^2 .
\label{eq:spec}
\end{equation}
To evaluate it, cut the integral off at a small $\delta$. Integration by parts gives
\begin{equation}
\int_\delta^\infty\frac{e^{-pk}}k\,dk=-\ln(p\delta)-\gamma+\dots,\qquad
\gamma=-\int_0^\infty e^{-t}\ln t\,dt\simeq0.577,
\label{eq:e1}
\end{equation}
where the omitted terms vanish with $\delta$. Expanding the square gives $p=2a$, $2b$ and $a+b$ with weights $1,1,-2$. The weights sum to zero, so $\gamma$ and $\delta$ cancel, leaving $-\ln2a-\ln2b+2\ln(a+b)$, which is the previous $L$.

Near the sheet, the bracket in \eqref{eq:spec} is close to 1 for $1/d\ll k\ll1/s$. Well inside this range, every octave of wavelength contributes nearly equally. The gate suppresses longer waves, and the distance $s$ suppresses shorter ones. At $s=0$ nothing suppresses the short waves.

\section{Why the typical width stays finite}

For random signs, the characteristic function $C(t)=\langle e^{itV}\rangle$ is a product over cells of $1+N\delta A(\cos t\varphi_i-1)$. Hence
\begin{equation}
\ln C(t)=-N\int\left[1-\cos t\varphi(r)\right]d^2r .
\label{eq:char}
\end{equation}
This converges even at $s=0$: near a charge the bracket is at most 2, and far away it is at most $t^2\varphi^2/2$, with $\varphi^2\propto r^{-6}$. The distribution therefore has a limit as $s\to0$. Inverting \eqref{eq:char} numerically gives a 68\% half-width of 51.1 mV at $s=2$ nm and 58.7 mV at both 0.01 nm and zero.

What diverges is the tail's contribution to the variance. At $s=0$ a large potential $|V|>v$ arises when one charge lies within $r=K/v$, where its own potential $K/r$ exceeds $v$. The probability of this is
\begin{equation}
P(|V|>v)\simeq\pi N\frac{K^2}{v^2}.
\label{eq:tail}
\end{equation}
For $v=1$ V it gives $8.04\times10^{-4}$; the full distribution gives $8.13\times10^{-4}$. The second moment is $\int2v\,P\,dv$, whose tail is $2\pi NK^2\int dv/v$. At finite $s$ the potential of one charge cannot exceed about $K/s$, which ends the integral there and returns $2\pi NK^2\ln(1/s)$ plus a constant. This is the coefficient in \eqref{eq:log}: the divergence comes from the few points that lie almost on top of a charge.

The departure from a Gaussian can be measured by the fourth cumulant. Expanding \eqref{eq:char} in $t$, the term $t^4/24$ has the coefficient
\begin{equation}
\kappa_4=N\int\varphi^4d^2r\simeq2\pi NK^4\int_0^\infty\frac{r\,dr}{(r^2+s^2)^2}=\frac{\pi NK^4}{s^2}
\end{equation}
for $s\ll d$. Dividing by $\sigma^4=(2\pi NK^2L)^2$,
\begin{equation}
\frac{\kappa_4}{\sigma^4}\simeq\frac1{4\pi Ns^2L^2}.
\end{equation}
At $s=0.1$ nm this is 37, as in the table. At 1 nm it gives 1.4 against the full 1.17, because the neglected image matters more there. For random signs, a Gaussian with the variance \eqref{eq:main} describes the centre of the distribution well at 5 nm, but underestimates the probability of rare large potentials. At 1 nm and below it is poor. Equal signs also give a third cumulant, which makes the distribution skewed.

\section{What removes the divergence}

\subsection*{Averaging over a finite area}

Suppose that the observer at $s=0$ averages the potential with a lateral Gaussian of standard deviation $\ell$ along each axis. Its transform is $e^{-k^2\ell^2/2}$, and the variance contains its square:
\begin{equation}
L_\ell=\int_0^\infty\frac{dk}k\left(1-2e^{-2kd}+e^{-4kd}\right)e^{-k^2\ell^2}.
\end{equation}
For $\ell\ll d$ the Gaussian matters only in the first term, as the others have decayed before it changes. Cut off at $\delta$ as before. With $t=k^2\ell^2$, so that $dk/k=dt/(2t)$, the first term is $-\ln(\delta\ell)-\gamma/2$. By \eqref{eq:e1}, the other two give $2\gamma+2\ln(2d\delta)-\gamma-\ln(4d\delta)=\gamma+\ln(d\delta)$. The sum is
\begin{equation}
L_\ell\simeq\ln\frac d\ell+\frac\gamma2 .
\end{equation}
For $\ell=1$ nm this is $2.996+0.289=3.28$, and $\sigma=72.7$ mV.

\subsection*{Charges spread in depth}

Let the same $N$ charges per area be spread uniformly between $z=d-t$ and $z=d$, with the observer at $z=d$. Independent charges add their variances. A charge at depth $d-u$ has $a=u$ and $b=2d-u$, so
\begin{equation}
L_t=\frac1t\int_0^t\ln\frac{d^2}{u(2d-u)}\,du\simeq\frac1t\int_0^t\ln\frac d{2u}\,du=\ln\frac d{2t}+1
\end{equation}
for $t\ll d$. The logarithm is integrable, so the variance is finite. For $t=1$ nm the limit gives 3.30 and the full integral 3.32, hence $\sigma=73.0$ mV.

\subsection*{A minimum spacing does not suffice}

Let charges of equal sign keep at least a distance $r_0$ apart and be otherwise uncorrelated. In this model the pair distribution is 0 within $r_0$ and 1 outside. The variance then acquires the extra term
\begin{equation}
-N^2\int d^2r\,\varphi(r)\int_{|\mathbf r'-\mathbf r|<r_0}\varphi(r')\,d^2r'.
\end{equation}
Since $\varphi$ falls with $r$, the inner integral is largest for a disc centred on the observer, and there it is below $2\pi Kr_0$. The outer integral $\int\varphi\,d^2r=qd/\varepsilon$ is finite too. The correction thus stays finite as $s\to0$ and cannot cancel the logarithm. Spacing keeps charges away from each other, not from the observer. For independent random signs the pair term averages to zero.

In Fourier form, the integrand of \eqref{eq:spec} is multiplied by
\begin{equation}
1-2\pi N\int_0^{r_0}J_0(kr)\,r\,dr=1-\frac{2\pi Nr_0J_1(kr_0)}k .
\end{equation}
With $r_0=2$ nm, $\sigma$ at $s=2$ nm falls from 53.1 to 49.7 mV.

\section{The model beside a gallium nitride transistor}

The parameters are round values in the rough regime of a recessed-gate GaN transistor with an alumina insulator, whose channel lies about 2 nm from the interface. The permittivities of the two materials are close, which makes the uniform dielectric a fair start. Trap densities vary widely with processing, and $\sigma\propto\sqrt N$ if the charges remain independent. Of the effects estimated below, screening by mobile electrons, which the model leaves out, changes the result most: a conducting channel treated as a sheet of zero thickness reduces 53 mV to about 9 mV. The bare formula describes a depleted channel. The following effects are varied one at a time at $s=2$ nm.

\paragraph{Unequal permittivities.} Let the semiconductor have permittivity $\varepsilon'$. The potential varies as $\sinh kz$ in the insulator and as $e^{-k(z-d)}$ beyond it. The jump in displacement at the interface equals the charge, so
\begin{equation}
\varphi_k=\frac{q\,e^{-ks}}{k(\varepsilon'+\varepsilon\coth kd)} .
\end{equation}
Raising the relative value of $\varepsilon'$ from 9 to 10 lowers $\sigma$ to 50.7 mV.

\paragraph{Gate screening.} If the field penetrates a length $\lambda$ into a gate of background permittivity $\varepsilon_0$, continuity of displacement gives $\varepsilon\varphi'(0)=\varepsilon_0\varphi(0)/\lambda$ for long waves. The potential extrapolates to zero a distance $\lambda\varepsilon/\varepsilon_0$ behind the surface. For $\lambda=0.05$ nm this is 0.45 nm of extra insulator, and $\sigma$ rises to 53.4 mV.

\paragraph{Channel electrons.} Treat the channel as a thin sheet at $z$ with a local linear response: a potential $\varphi_k$ induces the charge $-e^2(\partial n/\partial\mu)\varphi_k$, where $n$ is the electron density and $\mu$ the chemical potential. A unit sheet charge at $z$ produces $(1-e^{-2kz})/(2\varepsilon k)$ on its own plane. Adding the induced potential to the bare one and solving gives
\begin{equation}
\varphi_k^{\rm scr}=\frac{\varphi_k}{1+(q_s/k)(1-e^{-2kz})},\qquad q_s=\frac{e^2}{2\varepsilon}\frac{\partial n}{\partial\mu}.
\end{equation}
For one parabolic subband, $n=DkT\ln(1+e^{\mu/kT})$, where $D=m/(\pi\hbar^2)$ and $kT$ is the thermal energy. Differentiation gives $\partial n/\partial\mu=D(1-e^{-n/DkT})$, which includes degeneracy. With $m=0.2$ electron masses, the results are:
\begin{center}
\begin{tabular}{rrrr}
$n$ ($\mathrm{cm^{-2}}$) & $T$ (K) & $q_s$ ($\mathrm{nm^{-1}}$) & $\sigma$ (mV)\\
$10^{10}$ & 300 & 0.004 & 50\\
$10^{10}$ & 423 & 0.003 & 51\\
$5\times10^{12}$ & 300 & 0.76 & 9\\
$5\times10^{12}$ & 423 & 0.68 & 9
\end{tabular}
\end{center}
At low density $e\sigma$ exceeds $kT$ (26 meV at 300 K, 36 meV at 423 K). Linear response is not justified there, and those two rows are estimates only. At high density at least two simplifications matter. Electrons in a real channel spread over a depth comparable with their 2 nm distance from the charges, and the potential varies across that depth. Exchange and correlation between the electrons, left out of $n(\mu)$ above, also change $\partial n/\partial\mu$. The 9 mV therefore applies only to a thin sheet of electrons without exchange and correlation. For a density profile proportional to $x^2e^{-\beta x}$ in the depth $x$ below the charges, with mean depth $3/\beta=2$ nm and the potential averaged over that profile, the same local response gives about 13 mV.

\paragraph{Are the charges frozen?} In equilibrium, emission from a trap balances capture. With the chemical potential at the trap level, this gives the emission time $\tau=e^{E/kT}/(c\,v\,N_c)$, with depth $E$, capture cross-section $c$, thermal speed $v$ and band density of states $N_c$; the trap's degeneracy factor is set to one. For $E=1$ eV and a rough $c=10^{-15}\,\mathrm{cm^2}$, $\tau$ is about $10^6$ s at 300 K but only 7 s at 423 K. An electron held in such a trap therefore stays there on the time scale of a radio-frequency signal at both temperatures, but not during a slow bias sweep on the hot device. These times hold at zero field. If the emptied trap attracts the electron, a field $F$ that pulls the electron away lowers the barrier by about $\sqrt{eF/(\pi\varepsilon)}$ in volts. At 1 MV/cm this is 0.25 V, which shortens $\tau$ to about 60 s at 300 K and 7 ms at 423 K. Both are still long for a radio-frequency signal, but not for a slow sweep, even at room temperature. An empty trap is another matter: it captures an electron in a time of about $1/(c\,v\,n_v)$, where $n_v$ is the electron density per volume at the trap, and this can be very short beside a populated channel. Tunnelling to the gate through 20 nm is negligible at low field: a 2 eV barrier and a mass of 0.3 give a factor of order $e^{-159}$.

\paragraph{Fields.} The mean field of an equal-sign sheet is 0.2 MV/cm in the insulator and zero in the semiconductor. In the semiconductor, one charge gives 0.4 MV/cm at a distance of 2 nm. This is well below a rough breakdown field of 3 MV/cm for GaN, though the applied bias adds its own field.

\paragraph{Thinner insulator.} Since $L$ depends only on $s/d$, the case $d=8$ nm, $s=2$ nm has the same $L$ as $d=20$ nm, $s=5$ nm. Thinning the insulator from 20 to 8 nm, with $N$, $\varepsilon$ and $s$ fixed, therefore lowers the bare $\sigma$ from 53 to 41 mV. The gain is modest because the gate removes only the long waves. This comparison is for a depleted channel; in a conducting one the electrons already screen the long waves, and thinning the insulator gains much less: in the thin-sheet model at $5\times10^{12}\,\mathrm{cm^{-2}}$ and 300 K, $\sigma$ falls only from 8.7 to 8.5 mV.

\section*{Computed results}
\begin{verbatim}
Gate to charge sheet d = 20.0 nm; relative permittivity 9.0
Charge density N = 1.00e+12 cm^-2
Mean spacing N^(-1/2) = 10.0 nm
q/(4 pi eps) = 0.1600 V nm
Scale q sqrt(N/(8 pi))/eps = 40.11 mV
Mean potential above sheet, equal signs = 402.1 mV
Table: s (nm), log factor, ln(d/2s), sigma (mV), excess kurtosis
   20.0  0.2877  -0.6931  21.51  0.022
   10.0  0.5878  0.0000  30.75  0.056
    5.0  1.0217  0.6931  40.54  0.138
    2.0  1.7513  1.6094  53.07  0.457
    1.0  2.3755  2.3026  61.81  1.173
    0.5  3.0327  2.9957  69.84  3.147
    0.1  4.6126  4.6052  86.13  36.672
Simulation at s = 5.0 nm: formula sigma 40.54 mV
  simulated, equal signs 40.59 mV
  simulated, random signs 40.26 mV
Central 68.27% half-width, random signs:
  s = 0 nm: 58.71 mV (sigma infinite)
  s = 0.01 nm: 58.71 mV, sigma 105.41 mV
  s = 2 nm: 51.07 mV, sigma 53.07 mV
P(|V| > 1 V) at s = 0: 8.10e-04; tail law 8.04e-04
s = 0, lateral average 1 nm: factor 3.2854, sigma 72.69 mV
s = 0, charge layer 1 nm thick: factor 3.3152, sigma 73.02 mV
Neglected effects at s = 2.0 nm (inputs rough):
  permittivity 10.0 below sheet: sigma 50.68 mV
  gate screening length 0.05 nm: sigma 53.36 mV
  minimum charge spacing 2.0 nm: sigma 49.69 mV
  channel electron mass 0.20 m_e; linear screening:
  n = 1e+10 cm^-2, 300 K: q_s 0.0039 nm^-1, sigma 50.29 mV
  n = 1e+10 cm^-2, 423 K: q_s 0.0028 nm^-1, sigma 51.05 mV
  n = 5e+12 cm^-2, 300 K: q_s 0.7569 nm^-1, sigma 8.73 mV
  n = 5e+12 cm^-2, 423 K: q_s 0.6773 nm^-1, sigma 9.43 mV
  300 K: kT/e 25.85 mV; emission time of 1.0 eV trap 1.1e+06 s
  423 K: kT/e 36.45 mV; emission time of 1.0 eV trap 7.0e+00 s
  capture cross-section used 1e-15 cm^2
  mean field of sheet, gate side 0.201 MV/cm
  field of one charge at 2 nm 0.400 MV/cm; rough breakdown 3.0 MV/cm
  tunnelling exponent through 20 nm, 2.0 eV, 0.3 m_e: 159
\end{verbatim}
